# Ewald pre-screening of oxygen–nitrogen order in SrTaO2N

## The decision

Before relaxing an oxynitride perovskite with a density functional, one must choose the oxygen–nitrogen arrangements to relax. Structure enumerators offer a cheap selection: compute the point-charge energy of every arrangement and keep the lowest few. For SrTaO2N with four formula units, keeping the lowest three of the 30 distinct crystals discards every crystal in which each Ta has exactly two N, at an N–Ta–N angle of 90 degrees. Those are the all-*cis* crystals, which covalent bonding favours in the model below. The *trans* arrangement, with N–Ta–N angles of 180 degrees, ranks first.

This guide derives what the Ewald setting measures, what it omits, and how to choose a safer cutoff. Most numbers come from the numerical output printed after the text; a few sensitivity figures are further evaluations of the same model. Energies are per formula unit (f.u.) unless a cell energy is named.

## Enumerating without duplicates

Take an ideal cubic perovskite with lattice parameter \(a\) and the cell vectors, in units of \(a\),

\[
(1,1,0),\qquad (1,-1,0),\qquad (0,0,2).
\]

The cell volume is \(4a^3\), so there are four Ta. Each has six anion neighbours and each anion is shared by two Ta, giving \(4\times6/2=12\) anion sites. Placing four N on them gives

\[
\binom{12}{4}=\frac{12\cdot11\cdot10\cdot9}{4\cdot3\cdot2\cdot1}=495
\]

decorations. With formal charges Sr +2, Ta +5, O −2 and N −3, the cell charge is \(8+20-16-12=0\).

A first reduction applies the rotations, reflections and translations that preserve the cell. For each decoration, generate all images, write each as a string of zeros and ones, and keep the smallest string as its label. Equal labels mean equivalent decorations.

The number of labels can be checked by Burnside's lemma. Let \(G\) be the symmetry group and \(f(g)\) the number of decorations unchanged by \(g\). An orbit of size \(m\) has \(|G|/m\) operations fixing each member, so it contributes \(m\,|G|/m=|G|\) to \(\sum_g f(g)\). Hence

\[
N_{\rm orbits}=\frac1{|G|}\sum_{g\in G}f(g).
\]

To find \(f(g)\), split the site permutation into cycles of lengths \(\ell_c\). A fixed decoration fills each cycle completely or leaves it empty, so \(f(g)\) is the coefficient of \(t^4\) in \(\prod_c(1+t^{\ell_c})\). Both counts give 32.

This is still too many. A crystal with N chains along \(z\) and one with chains along \(x\) are the same crystal turned, but no operation that preserves this elongated cell connects them. The remedy uses

\[
(1,1,0)+(1,-1,0)=(2,0,0),\qquad (1,1,0)-(1,-1,0)=(0,2,0).
\]

Every pattern therefore repeats in a cube of side \(2a\). Write it on the cube's 24 anion sites and apply all 48 cubic point operations with the eight translations. This leaves 30 crystals, mirror images being counted as one. The guidance is to test equivalence in a supercell that has the parent symmetry. Keep the multiplicities, since they are needed for thermal averages.

## What the Ewald number contains

Measure lengths in \(a\), and define the energy unit

\[
K=\frac{e^2}{4\pi\varepsilon_0a}=3.573\ \text{eV}\qquad(a=0.403\ \text{nm}).
\]

The sum of \(1/r\) over the periodic images of a single charge diverges. For a neutral cell the total is finite, but it converges slowly and can depend on the order of summation. Split the interaction as

\[
\frac1r=\frac{\operatorname{erfc}(\alpha r)}r+\frac{\operatorname{erf}(\alpha r)}r .
\]

The first part is short-ranged. The second is smooth, with Fourier transform \((4\pi/k^2)e^{-k^2/4\alpha^2}\), and is summed over reciprocal vectors \(\mathbf G\). Its \(\mathbf G=0\) term is dropped, which is the conducting-boundary convention. The short-range part has the average \(\pi/(\alpha^2\Omega)\) in a cell of volume \(\Omega\), because \(4\pi\int_0^\infty r\operatorname{erfc}(\alpha r)\,dr=\pi/\alpha^2\). Subtracting it gives each pair potential zero mean. An ion must not act on itself, so the limit \(\operatorname{erf}(\alpha r)/r\to2\alpha/\sqrt\pi\) is removed for \(i=j\):

\[
V_{ij}=\sum_{\mathbf R}{}'\frac{\operatorname{erfc}(\alpha r_{ij\mathbf R})}{r_{ij\mathbf R}}
+\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\alpha^2}}{G^2}\cos(\mathbf G\cdot\mathbf r_{ij})
-\frac{\pi}{\alpha^2\Omega}-\frac{2\alpha}{\sqrt\pi}\delta_{ij}.
\]

Here \(r_{ij\mathbf R}=|\mathbf r_i-\mathbf r_j+\mathbf R|\), and the prime omits zero distance. The cell energy is \(\tfrac12K\sum_{ij}q_iV_{ij}q_j\). For N on all \(z\)-axis sites it gives \(-71.0846K\) per formula unit. A direct sum over a finite cube of neutral cells gives \(-71.0847K\).

Now set \(s_i=1\) on N sites and zero elsewhere, and write \(q_i=q_i^0-s_i\), where \(q^0\) has O on every anion site. Expanding the product,

\[
\frac{E_{\rm cell}}K=\frac12\sum_{ij}q_i^0V_{ij}q_j^0-\sum_i s_i\phi_i+\frac12\sum_{ij}s_iV_{ij}s_j,
\qquad \phi_i=\sum_jV_{ij}q_j^0 .
\]

The two cross terms are equal because \(V_{ij}=V_{ji}\), which removes their factor one half. The reference charges \(q^0\) are not neutral, but the zero-mean potentials supply a uniform background, so \(\phi_i\) is defined. Cubic symmetry maps any anion site of the parent crystal onto any other. Thus \(\phi_i=\phi\), and the middle term is \(-4\phi\) for every decoration:

\[
E_{\rm cell}=\text{constant}+\frac K2\sum_{ij}s_iV_{ij}s_j .
\]

On unrelaxed ideal sites, the ranking is that of N–N repulsion in a uniform background. This reduction was tested on all 495 decorations.

It has a direct consequence for the charge setting. If the N and O charges differ by \(\delta\) instead of one, the last term is multiplied by \(\delta^2\) and the order is unchanged. Changing the cation charges affects only the constant. So no choice of one fixed charge per species can repair the ranking. Relaxed positions, tilted octahedra or charges that depend on the surroundings break the argument.

## Why point charges choose trans

Two N on one Ta are \(a\) apart in trans and \(a/\sqrt2\) apart in cis. Their bare repulsions are 3.57 and \(3.573\sqrt2=5.05\) eV. The interaction is long-ranged, so these two numbers do not settle the crystal ranking. The enumeration does, and its lowest crystal has no cis pairs.

The all-trans crystals can be listed by hand. Three N on one octahedron always include a cis pair, so no Ta may have more than two. The N counts of the four Ta sum to eight, because each N touches two Ta. Hence each Ta has exactly two, opposite each other, and N forms straight chains. Either all chains run along \(z\), or each of the two layers chooses \(x\) or \(y\). That makes \(1+2\times2=5\) decorations. Three have parallel chains and are one crystal; two have alternating directions and are another.

Their energy difference can be calculated independently. A square layer of unit charges has lateral wave vectors \(2\pi(m,n)\). Away from the layer, Laplace's equation makes each component decay as \(e^{-2\pi g|z|}\), with \(g=\sqrt{m^2+n^2}\). The jump of the slope across the layer must be \(-4\pi\) per component. For amplitude \(c\) this requires \(-2(2\pi g)c=-4\pi\), so \(c=1/g\).

Parallel chains put the N of neighbouring layers directly above one another. Alternating chains shift them by half a lattice constant in both lateral directions, which multiplies the component by \((-1)^{m+n}\). The difference is \(-2\) for odd \(m+n\) and zero otherwise. Layers at even separation are unchanged. The layers above and below contribute equally, which cancels the one half for double counting:

\[
E_{\rm alt}-E_{\rm par}=-2K\sum_{l=1,3,\ldots}\ \sum_{m+n\ \rm odd}\frac{e^{-2\pi gl}}g .
\]

The four terms with \(l=g=1\) give \(-8Ke^{-2\pi}=-0.0534\) eV per formula unit, and the rest do not change these digits. The Ewald ranking has the same separation, with alternating chains first.

## The covalent term

Place the five Ta d levels at zero, the O p levels at \(-D_O\) and the N p levels at \(-D_N\). Allow hopping only between neighbouring Ta and anions. On an anion lying along \(x\), \(p_x\) makes a sigma bond with \(3x^2-r^2\), while \(p_y\) and \(p_z\) make pi bonds with \(d_{xy}\) and \(d_{zx}\). The other axes follow by rotation.

The cell has 36 p and 20 d orbitals. Its 72 p electrons fill the 36 lower bands. The sum of all eigenvalues is the trace of the Hamiltonian, which depends only on composition. Therefore

\[
E_{\rm occ}=\text{constant}-2\sum_{\rm empty}\varepsilon .
\]

Bonding lowers the filled levels by as much as it raises the empty ones.

Let \(T_i\) be the hopping from anion \(i\) to the d orbitals. Eliminating the p amplitudes gives, for a d-like level,

\[
\varepsilon c=\sum_i\frac{T_iT_i^\dagger}{\varepsilon+D_i}c\simeq(A-\varepsilon B)c,\qquad
A=\sum_i\frac{T_iT_i^\dagger}{D_i},\quad B=\sum_i\frac{T_iT_i^\dagger}{D_i^2}.
\]

Here \(\varepsilon\) is second order in hopping, so the omitted terms are of sixth order. Collecting \(\varepsilon\) gives \((1+B)\varepsilon c=Ac\). The d levels thus sum to \(\operatorname{Tr}[(1+B)^{-1}A]\simeq\operatorname{Tr}A-\operatorname{Tr}(AB)\), and

\[
E_{\rm occ}=\text{constant}-2\operatorname{Tr}A+2\operatorname{Tr}(AB).
\]

\(\operatorname{Tr}A\) is a sum over separate anions and cannot distinguish decorations. In \(\operatorname{Tr}(AB)\), two different anions contribute only if they share a Ta. A loop through two neighbouring Ta would need two anions bridging the same pair, and the crystal has one.

For either bond type with hopping \(V\), replacing O by N changes the coefficients in \(A\) and \(B\) by

\[
u=\frac{V_N^2}{D_N}-\frac{V_O^2}{D_O},\qquad
w=\frac{V_N^2}{D_N^2}-\frac{V_O^2}{D_O^2}.
\]

Let \(P_i\) project onto the d orbitals that anion \(i\) reaches. Terms linear in \(s_i\) are equal on all sites. An N pair appears twice in the trace, as \(ij\) and \(ji\), and the prefactor 2 counts spin. Its energy is \(4uw\operatorname{Tr}(P_iP_j)\).

For pi bonds, opposite anions share two d orbitals and perpendicular ones share one. For sigma bonds, opposite anions use the same orbital. For perpendicular ones,

\[
3x^2-r^2=-\tfrac12(3z^2-r^2)+\tfrac{\sqrt3}{2}\,\sqrt3\,(x^2-y^2).
\]

The functions \(3z^2-r^2\) and \(\sqrt3(x^2-y^2)\) have equal norm, so the overlap is \(-1/2\) and its square is \(1/4\). With \(J_\pi\) and \(J_\sigma\) denoting \(4uw\) for the two bond types,

\[
J_{\rm trans}=2J_\pi+J_\sigma,\qquad J_{\rm cis}=J_\pi+\tfrac14J_\sigma .
\]

Two opposite N compete more strongly for the same d orbitals.

If \(n_t\) is the number of N on Ta \(t\), the number of N–Ta–N pairs is

\[
\sum_t\frac{n_t(n_t-1)}2=\frac12\Big(\sum_tn_t^2-8\Big)\ge\frac12(16-8)=4,
\]

since four numbers summing to eight have the smallest sum of squares when all equal two. If \(0<J_{\rm cis}<J_{\rm trans}\), the pair energy is at least \(4J_{\rm cis}\), reached only by all-cis crystals. The condition holds when \(D_N<D_O\) and \(V_N\ge V_O\), for then \(u,w>0\). If \(u\) and \(w\) had opposite signs for both bond types, both pair energies would be negative: at weak hopping a trans pair would then be favoured over a cis pair, and N would tend to crowd onto the same Ta. This sign need not carry over to strong hopping. With the level separations and O hoppings of the next section and \(V_N^2=0.55V_O^2\), the bands favour the most crowded crystal at 0.05 of the hopping but an all-cis crystal at full hopping.

## How far the pair rule can be trusted

The example uses round model parameters: \(D_O=4.5\), \(D_N=3.0\), sigma hoppings 2.4 (O) and 2.8 (N), and pi hoppings 1.2 and 1.4, all in eV. For sigma bonds,

\[
u=\frac{7.84}{3.0}-\frac{5.76}{4.5}=1.333\ \text{eV},\qquad
w=\frac{7.84}{9.0}-\frac{5.76}{20.25}=0.5867,
\]

so \(J_\sigma=4uw=3.13\) eV. The pi hoppings are half as large, so \(u\) and \(w\) are each a quarter and \(J_\pi=0.196\) eV. Hence \(J_{\rm cis}=0.978\) and \(J_{\rm trans}=3.52\) eV per pair.

These are formal fourth-order coefficients, not usable energies. With all hoppings multiplied by 0.02, the pair law reproduces the band energies to 0.70 percent of its range over the 30 crystals. At full hopping it predicts that all-trans costs \(4(3.52-0.98)/4=2.54\) eV per formula unit more than all-cis. Diagonalization gives 0.043 eV, about sixty times less. The series does not converge here: expanding \((1+B)^{-1}\) needs the eigenvalues of \(B\) to lie below one, and in the sigma block they reach about 3.4. The shares change too. The pair law assigns 2.35 eV to sigma and 0.20 eV to pi bonds, whereas the bands give 0.026 and 0.017 eV. The expansion suggests the mechanism and gives the weak-hopping sign; the full band calculation must supply the sign and size at realistic hopping.

It also shows that the preference survives. The eight all-cis crystals are the eight lowest covalent energies, within 0.004 eV of one another. The next crystal, with five cis pairs, lies at 0.007 eV. The pair law does not preserve every ordering, however. It puts seven cis and two trans pairs slightly below four trans pairs (13.9 against 14.1 eV per cell), whereas the bands put them higher, at 0.055 against 0.043 eV.

## Reading the two rankings together

The all-cis crystals have Ewald ranks 4, 5, 6, 7, 13, 16, 19 and 22, with crystals of equal Ewald energy listed in order of covalent energy. Capturing them all by energy needs a window of about 1.06 eV per formula unit, which admits 24 of the 30 crystals because of ties. Selecting by pair counts needs eight.

The rank correlation of the two energies is 0.38. They disagree on cis against trans, but both put the most crowded crystal, with eight cis and four trans pairs, last.

There are only 22 distinct Ewald levels, compared at a resolution of one microelectronvolt. Ranks 6 to 8 agree at 0.626 eV, although the first two are all-cis and the third has four cis and two trans pairs. Equal Ewald energy must therefore not be used to identify duplicates. The quadratic formula permits such ties, since patterns with the same set of N–N separations have the same energy. This accounts for every tie here: the 30 crystals have exactly 22 distinct sets of N–N separations.

A simple diagnostic combines the energies with one screening factor \(\kappa\):

\[
E=\frac{E_{\rm Ewald}}\kappa+E_{\rm cov}.
\]

It is not a total-energy theory. Compare the Ewald ground state with the covalent ground state, rank 5. The latter costs 0.553 eV electrostatically and gains 0.0432 eV covalently, so they cross at \(\kappa=0.5528/0.0432\simeq12.8\). Rank 4 is also all-cis and takes over slightly earlier, at \(0.506/(0.0432-0.0002)\simeq11.8\). Accordingly, trans wins at \(\kappa=10\) and cis at 20.

The covalent gain depends on the hoppings. If N is given the O hoppings, with the level separations held fixed, it falls from 0.043 to 0.010 eV. The sign survives this change, but the crossing for the same two crystals moves to about \(0.5528/0.0102\simeq54\). The margin is then small. With N hoppings at 0.9 of the O values, \(u\) and \(w\) are still positive, but the gain is only about 0.0003 eV and the all-cis crystals are no longer the eight lowest.

## What relaxation can change

At \(\kappa=5\), a rough allowance for electronic screening, rank 5 still lies \(0.553/5-0.043=0.067\) eV above the trans state. At this screening, covalency on ideal sites does not by itself overturn the electrostatic order. An important omission is the displacement of the ions.

In the trans ground state each Ta is an inversion centre, so its force vanishes. In the rank 5 crystal the unscreened force averages 201 eV/nm, or \(F=40\) eV/nm after division by 5. For a spring of stiffness \(k\), the energy \(\tfrac12kx^2-Fx\) has its minimum at \(x=F/k\), where it equals \(-F^2/2k\). With a rough \(k=2000\) eV/nm²,

\[
x=\frac{40}{2000}=0.020\ \text{nm},\qquad
\frac{F^2}{2k}=\frac{40^2}{4000}\simeq0.40\ \text{eV per f.u.}
\]

This is six times the remaining 0.067 eV, so relaxation can reverse the order. It is an estimate of size, not a prediction. The shift is a tenth of the 0.20 nm Ta–anion distance, where a harmonic spring is doubtful, and the anions and the coupling between Ta displacements were held out. Zero force also does not prove that the trans crystal is stable against spontaneous distortion.

## The real material and the choice of setting

The lattice parameter is a chosen model input of about the right size for SrTaO2N, not a quoted measurement. The real compound has tilted octahedra, and diffraction supports a predominantly cis, incompletely ordered anion arrangement. The model's N–d separation of 3 eV exceeds the optical gap of roughly 2 eV, so its parameters are not a fit. Among the effects estimated here, the largest come from letting the ions be screened and move: screening by 5 reduces the 0.55 eV electrostatic penalty to 0.11 eV, and the relaxation estimate exceeds what is left.

Synthesis temperature matters too. At 1300 K, \(k_BT=0.112\) eV, while the covalent difference between the two ground states is \(4\times0.0432=0.17\) eV per cell. Random occupation already makes 80 percent of N–Ta–N pairs cis, since 12 of the 15 ligand pairs of an octahedron are perpendicular. Boltzmann weighting by the covalent energy alone raises this to 88 percent. That figure belongs to this small periodic cell and is not a bulk prediction. A cis share must be judged against 80 percent, not zero.

For SrTaO2N in this cell of four formula units, the following choices follow from the analysis.

- Relax all 30 crystals if the budget allows.
- Otherwise start with the eight all-cis crystals, both all-trans crystals as controls, and the mixed crystal at Ewald rank 3. Add the crystals with five or six cis pairs and no trans pairs next, since relaxation may lower them too. This is an order of work, not a guarantee that the ground state is included.
- Relax ions and cell, starting from slightly displaced positions so that symmetry does not hold Ta at a centre.
- Do not use the Ewald energy to decide between cis and trans, and do not discard a crystal on a high Ewald rank alone. Divided by 5, the electrostatic cost of the six-cis crystal at rank 28 is 0.34 eV, while the spring estimate applied to its own Ta forces gives a gain of about 0.64 eV. Screened Ewald plus covalent energy minus this gain is then about −0.29 eV, within the range of −0.45 to −0.28 eV that the same rough estimate gives for the all-cis crystals. The most crowded crystal, last in both rankings, can be left until last.
- Rank by the relaxed electronic-structure energies, and use the multiplicities if a thermal average is needed.

## Calculated quantities

```
a = 0.403 nm; e^2/(4 pi eps0 a) = 3.5731 eV
decorations 495; cell-symmetry orbits 32; distinct crystals 30
distinct Ewald levels: 22
all-trans crystals 2, all-cis crystals 8
all-trans decorations 5, all-cis decorations 80
N on all z sites, e^2/(4 pi eps0 a) per f.u.: Ewald -71.08461, direct -71.08473
alternating minus parallel trans chains: -0.05340 eV/f.u.
d-p separation O, N (eV): 4.5 3.0
sigma hopping O, N (eV): 2.4 2.8 ; pi: 1.2 1.4
4th order J_pi 0.1956, J_sigma 3.1289 eV
4th order J_cis 0.9778, J_trans 3.5200 eV per pair
largest error of pair law at 0.02 x hopping: 0.70 %
rank: multiplicity cis/trans pairs, E_Ewald, E_cov (eV/f.u.)
 1:   2  0/4 0.000 0.0432  |   2:   3  0/4 0.053 0.0446
 3:  16  2/2 0.326 0.0225  |   4:  12  4/0 0.506 0.0002
 5:  16  4/0 0.553 0.0000  |   6:   8  4/0 0.626 0.0012
 7:   8  4/0 0.626 0.0013  |   8:   8  4/2 0.626 0.0330
 9:  32  3/2 0.644 0.0278  |  10:  32  3/2 0.670 0.0288
11:  32  3/2 0.670 0.0289  |  12:  16  4/2 0.672 0.0329
13:   4  4/0 0.745 0.0021  |  14:   8  4/2 0.745 0.0341
15:  64  5/0 0.897 0.0072  |  16:   8  4/0 0.941 0.0024
17:   8  4/2 0.941 0.0342  |  18:   8  4/2 0.941 0.0348
19:  16  4/0 0.987 0.0023  |  20:  16  4/2 1.014 0.0356
21:  64  5/0 1.016 0.0082  |  22:   8  4/0 1.060 0.0037
23:   8  4/2 1.060 0.0357  |  24:   8  4/4 1.060 0.0674
25:  16  6/0 1.241 0.0144  |  26:  16  6/2 1.360 0.0474
27:   8  4/2 1.376 0.0364  |  28:  16  6/0 1.675 0.0167
29:  32  7/2 2.019 0.0553  |  30:   2  8/4 2.752 0.0954
rank correlation Ewald/covalent: 0.376
covalent minimum: cis/trans pairs 4/0
best cis vs Ewald ground state: Ewald cost 0.5528 eV/f.u.
  covalent gain 0.0432 eV/f.u. (finer mesh 0.0432)
  covalent gain with equal O and N hopping 0.0102 eV/f.u.
  the two patterns cross at kappa = 12.81
winner cis/trans at kappa: 1:0/4 2:0/4 5:0/4 10:0/4 20:4/0 50:4/0 100:4/0
unscreened force on Ta: trans 3.6e-10, cis mean 201.2 eV/nm
assumed kappa 5.0, Ta stiffness 2000 eV/nm^2
  Ta shift 0.0201 nm, relaxation gain of cis 0.405 eV/f.u.
kT at 1300 K = 0.1120 eV
cis share of N-Ta-N pairs: random 0.800, covalent model at 1300 K 0.884
```
